# The extended Galilean transformation and the transport of a trapped ion

A spinless, nonrelativistic particle of inertial mass $m$ moves in a real scalar potential $V(\mathbf x,t)$, with no vector potential. In an inertial frame its wave function obeys

$$i\hbar\,\partial_t\psi=\left[\frac{\mathbf p^2}{2m}+V(\mathbf x,t)\right]\psi,\qquad \mathbf p=-i\hbar\nabla. \tag{1}$$

A second frame has its origin at $\boldsymbol\xi(t)$, a prescribed function that is twice continuously differentiable. Its axes stay parallel to those of the first frame and it uses the same time, so that

$$\mathbf x'=\mathbf x-\boldsymbol\xi(t),\qquad t'=t. \tag{2}$$

The transformation is taken as passive: one physical state is described in two frames. Dots denote time derivatives, $\nabla'$ is the gradient with respect to $\mathbf x'$, and $\mathbf p'=-i\hbar\nabla'$.

## Problem 1. The phase that restores the Schrödinger form

Write $\psi(\mathbf x,t)=e^{iS(\mathbf x',t)/\hbar}\phi(\mathbf x',t)$ with a real function $S$. Determine $S$ so that the equation for $\phi$ contains no first spatial derivative of $\phi$, and find the Hamiltonian in the moving frame.

**Solution.** By the chain rule, $\nabla=\nabla'$, and the time derivative at fixed $\mathbf x$ becomes $\partial_t-\dot{\boldsymbol\xi}\cdot\nabla'$, where $\partial_t$ is now taken at fixed $\mathbf x'$. Moving the phase factor to the left of a momentum operator replaces $\mathbf p'$ by $\mathbf p'+\nabla'S$. The two sides of (1), divided by the phase factor, then give

$$\left[i\hbar\,\partial_t-(\partial_tS)+\dot{\boldsymbol\xi}\cdot(\mathbf p'+\nabla'S)\right]\phi=\left[\frac{(\mathbf p'+\nabla'S)^2}{2m}+V\right]\phi .$$

Define $\mathbf W=\nabla'S-m\dot{\boldsymbol\xi}$ and complete the square:

$$i\hbar\,\partial_t\phi=\left[\frac{(\mathbf p'+\mathbf W)^2}{2m}+V+(\partial_tS)-\frac m2\dot{\boldsymbol\xi}^2\right]\phi .$$

The first derivative of $\phi$ appears in the term $\mathbf W\cdot\mathbf p'\phi/m$. Its absence requires $\mathbf W=0$, whose general solution is $S=m\dot{\boldsymbol\xi}\cdot\mathbf x'+f(t)$. The last two terms in the bracket become $m\ddot{\boldsymbol\xi}\cdot\mathbf x'+\dot f-m\dot{\boldsymbol\xi}^2/2$. We fix the remaining freedom by the convention $\dot f=m\dot{\boldsymbol\xi}^2/2$ and $f(0)=0$. The result is the **extended Galilean transformation**

$$\psi(\mathbf x,t)=e^{iS_\xi(\mathbf x',t)/\hbar}\,\phi(\mathbf x',t),\qquad S_\xi=m\dot{\boldsymbol\xi}\cdot\mathbf x'+\frac m2\int_0^t\dot{\boldsymbol\xi}^2\,dt_1, \tag{3}$$

under which $i\hbar\,\partial_t\phi=H'\phi$ with

$$H'=\frac{\mathbf p'^2}{2m}+V(\mathbf x'+\boldsymbol\xi,t)+m\ddot{\boldsymbol\xi}\cdot\mathbf x'. \tag{4}$$

The potential is evaluated at the same physical point as before. The added term is the potential of the inertial force $-m\ddot{\boldsymbol\xi}$, and the mass in it is the inertial mass of (1).

A term $C(t)$ in a Hamiltonian that depends on time alone is removed by splitting off the factor $\exp[-(i/\hbar)\int_0^tC\,dt_1]$ from the wave function, as substitution shows. We use this rule below.

## Problem 2. Observables and successive transformations

(a) Relate the probability densities and the mean positions and momenta in the two frames. (b) Find the motions $\boldsymbol\xi(t)$ for which (3) is a symmetry of the free particle. (c) Compare two successive transformations with the single transformation that leads to the same final frame.

**Solution.** (a) The map (3) is a shift of the argument followed by multiplication with a phase. It is therefore unitary at each time, and

$$|\psi(\mathbf x,t)|^2=|\phi(\mathbf x-\boldsymbol\xi,t)|^2 .$$

Since $\mathbf p\,\psi=e^{iS_\xi/\hbar}(\mathbf p'+m\dot{\boldsymbol\xi})\phi$, the mean values satisfy

$$\langle\mathbf x\rangle_\psi=\langle\mathbf x'\rangle_\phi+\boldsymbol\xi,\qquad \langle\mathbf p\rangle_\psi=\langle\mathbf p'\rangle_\phi+m\dot{\boldsymbol\xi}.$$

The part of the phase that is linear in $\mathbf x'$ thus supplies the addition of velocities.

(b) For $V=0$, the Hamiltonian (4) has the free form if and only if $\ddot{\boldsymbol\xi}=0$. Then $\boldsymbol\xi=\mathbf r+\mathbf vt$ with constant $\mathbf r$ and $\mathbf v$: a translation combined with a Galilean boost. An accelerated $\boldsymbol\xi$ maps the free particle onto a particle subject to a spatially uniform force.

(c) Let a third frame move by $\boldsymbol\eta(t)$ relative to the second, so that $\mathbf x''=\mathbf x'-\boldsymbol\eta$. The two steps produce the phase function $S_\xi(\mathbf x''+\boldsymbol\eta,t)+S_\eta(\mathbf x'',t)$, and the single step produces $S_{\xi+\eta}(\mathbf x'',t)$. The terms linear in $\mathbf x''$ agree. The first function exceeds the second by

$$\Delta=m\dot{\boldsymbol\xi}\cdot\boldsymbol\eta-m\int_0^t\dot{\boldsymbol\xi}\cdot\dot{\boldsymbol\eta}\,dt_1=m\dot{\boldsymbol\xi}(0)\cdot\boldsymbol\eta(0)+m\int_0^t\ddot{\boldsymbol\xi}\cdot\boldsymbol\eta\,dt_1 ,$$

where the last form follows by partial integration. Because $\Delta$ does not depend on position, both routes give the same state up to an overall phase.

For a boost $\boldsymbol\xi=\mathbf vt$ followed by a translation $\boldsymbol\eta=\mathbf r$, we find $\Delta=m\mathbf v\cdot\mathbf r$. In the opposite order $\Delta=0$. The two operations commute on coordinates, but on wave functions the two orders differ by the factor $e^{im\mathbf v\cdot\mathbf r/\hbar}$. Attaching a constant phase to either operation changes both orders alike and cannot remove this factor. Boosts and translations are therefore represented projectively, with the mass fixing the phase.

## Problem 3. Removal of a uniform field

A particle of gravitational mass $m_g$ moves in the potential $V=-m_g\,\mathbf g\cdot\mathbf x$ with constant $\mathbf g$. Its initial state is $\psi(\mathbf x,0)=e^{im\mathbf v_0\cdot\mathbf x/\hbar}\chi_0(\mathbf x)$. Express $\psi(\mathbf x,t)$ through a solution of the free equation. For given $\chi_0$ and $\mathbf v_0$, determine how the density depends on the masses, and evaluate it for a Gaussian in one dimension.

**Solution.** Equation (4) reads

$$H'=\frac{\mathbf p'^2}{2m}+(m\ddot{\boldsymbol\xi}-m_g\mathbf g)\cdot\mathbf x'-m_g\,\mathbf g\cdot\boldsymbol\xi .$$

The term linear in $\mathbf x'$ vanishes when the origin of the frame obeys Newton's equation. We choose

$$\boldsymbol\xi=\mathbf v_0t+\tfrac12\mathbf at^2,\qquad \mathbf a=\frac{m_g}{m}\,\mathbf g .$$

What remains is the free Hamiltonian plus $C(t)=-m\,\mathbf a\cdot\boldsymbol\xi$. Splitting off the phase that belongs to $C$ gives

$$\psi(\mathbf x,t)=\exp\left\{\frac i\hbar\left[m\dot{\boldsymbol\xi}\cdot(\mathbf x-\boldsymbol\xi)+\mathcal S(t)\right]\right\}\chi(\mathbf x-\boldsymbol\xi,t). \tag{5}$$

Here $\mathcal S$ is the classical action along the path,

$$\mathcal S=\int_0^t\left(\frac m2\dot{\boldsymbol\xi}^2+m\,\mathbf a\cdot\boldsymbol\xi\right)dt_1=m\left(\tfrac12v_0^2t+\mathbf v_0\cdot\mathbf a\,t^2+\tfrac13a^2t^3\right),$$

and $\chi$ solves the free equation

$$i\,\partial_t\chi=-\frac{\hbar}{2m}\nabla'^2\chi,\qquad \chi(\mathbf x',0)=\chi_0(\mathbf x'). \tag{6}$$

The ratio $m_g/m$ determines the path, and the ratio $\hbar/m$ determines the evolution of $\chi$. The field can be removed for any value of $m_g/m$, by a frame whose acceleration depends on that value. If $m_g=m$, one freely falling frame removes it for particles of every mass, and

$$|\psi(\mathbf x,t)|^2=\left|\chi\!\left(\mathbf x-\mathbf v_0t-\tfrac12\mathbf gt^2,\;t\right)\right|^2 . \tag{7}$$

The density is the free density carried along the classical path. The path contains no mass, so by (6) the density depends on the mass through $\hbar/m$ alone, for given $\chi_0$ and $\mathbf v_0$.

In one dimension take $\chi_0=(2\pi\sigma^2)^{-1/4}e^{-x^2/4\sigma^2}$. Substitution verifies that (6) is solved by

$$\chi(x',t)=\frac{(2\pi\sigma^2)^{-1/4}}{\sqrt{1+i\tau}}\exp\left[-\frac{x'^2}{4\sigma^2(1+i\tau)}\right],\qquad \tau=\frac{\hbar t}{2m\sigma^2}.$$

The density is a normalized Gaussian centred on the classical path, with a standard deviation that does not involve the field:

$$w(t)=\sigma\sqrt{1+\left(\frac{\hbar t}{2m\sigma^2}\right)^2}. \tag{8}$$

## Problem 4. A harmonic trap in arbitrary motion

In one dimension let $V=\tfrac12m\omega^2[x-X(t)]^2$ with constant $\omega$. The trap centre $X(t)$ is twice continuously differentiable, with $X(0)=\dot X(0)=0$. Find a frame in which the oscillator is at rest and undriven, and solve (1) for a particle that starts in the ground state.

**Solution.** The frame of the trap, $\xi=X$, gives

$$H'=\frac{p'^2}{2m}+\tfrac12m\omega^2x'^2+m\ddot Xx' ,$$

an oscillator driven by the inertial force. To remove the drive as well, take $\xi=q(t)$ with $q$ still open, and write $u=q-X$. Equation (4) becomes

$$H'=\frac{p'^2}{2m}+\tfrac12m\omega^2x'^2+m(\ddot q+\omega^2u)\,x'+\tfrac12m\omega^2u^2 .$$

As in Problem 3, the linear term vanishes when the origin follows a classical trajectory, $\ddot q=-\omega^2(q-X)$. In terms of the displacement from the trap centre this condition is

$$\ddot u+\omega^2u=-\ddot X . \tag{9}$$

We choose $u(0)=\dot u(0)=0$, so that the wave functions of the two frames coincide at $t=0$. Splitting off the phase of $C(t)=m\omega^2u^2/2$ gives

$$\psi(x,t)=\exp\left\{\frac i\hbar\left[m\dot q\,(x-q)+\frac m2\int_0^t(\dot q^2-\omega^2u^2)\,dt_1\right]\right\}\chi(x-q,t), \tag{10}$$

where $\chi$ now evolves in a harmonic trap at rest. For the ground state,

$$\chi(x',t)=(2\pi\sigma^2)^{-1/4}\,e^{-x'^2/4\sigma^2}\,e^{-i\omega t/2},\qquad \sigma=\sqrt{\frac{\hbar}{2m\omega}} . \tag{11}$$

The density keeps its shape and its width $\sigma$ for every such motion of the trap, and its centre follows $q(t)$.

To solve (9), introduce $z=\dot u+i\omega u$. It obeys $\dot z=i\omega z-\ddot X$ with $z(0)=0$, so

$$z(t)=-e^{i\omega t}\int_0^t\ddot X(t_1)\,e^{-i\omega t_1}\,dt_1 . \tag{12}$$

## Problem 5. The excitation left after transport

The trap of Problem 4 comes to rest at $X=d$ at time $T$ and stays there. Find the probability $P_n$ that the particle, initially in the ground state, occupies level $n$ of the final trap.

**Solution.** For $t\ge T$ we have $q=d+u$ and $\dot q=\dot u$. With $y=x-d$, equations (10) and (11) give, up to a factor independent of $y$,

$$\psi\propto\exp\left[\frac{im\dot u\,y}{\hbar}-\frac{(y-u)^2}{4\sigma^2}\right].$$

The lowering operator of the final trap is $b=y/(2\sigma)+\sigma\,\partial_y$. Differentiating, and using $m\sigma/\hbar=1/(2\sigma\omega)$, we find

$$b\,\psi=\beta\,\psi,\qquad \beta=\frac{u+i\dot u/\omega}{2\sigma}.$$

The state is thus a coherent state. Expand it as $\sum_nc_n|n\rangle$ in the levels of the final trap. The relation $b|n\rangle=\sqrt n\,|n-1\rangle$ gives $\sqrt{n+1}\,c_{n+1}=\beta c_n$, hence $c_n=c_0\beta^n/\sqrt{n!}$. Normalization yields the Poisson distribution

$$P_n=e^{-\bar n}\,\frac{\bar n^n}{n!},\qquad \bar n=|\beta|^2=\frac{|z|^2}{4\sigma^2\omega^2}. \tag{13}$$

By (12), $|z|$ is constant once the trap has stopped. The mean number of quanta is therefore

$$\bar n=\frac{m\,|A|^2}{2\hbar\omega},\qquad A=\int_0^T\ddot X(t)\,e^{-i\omega t}\,dt . \tag{14}$$

The mean energy gained, $\hbar\omega\bar n=m|A|^2/2$, equals the energy $m(\dot u^2+\omega^2u^2)/2$ of the classical trajectory. The particle ends in the ground state if and only if the Fourier component of the trap's acceleration at the trap frequency vanishes. For given $\omega$ and $X(t)$, the mass again enters through $\hbar/m$.

## Problem 6. A smooth transport profile

Evaluate $u(t)$ and $\bar n$ for

$$X(t)=d\left[\frac tT-\frac{\sin\Omega t}{2\pi}\right],\qquad \Omega=\frac{2\pi}{T},\qquad 0\le t\le T .$$

Use the number of trap periods in the transport, $s=\omega T/2\pi=\omega/\Omega$. Which durations leave no excitation?

**Solution.** The velocity $\dot X=(d/T)(1-\cos\Omega t)$ and the acceleration $\ddot X=(2\pi d/T^2)\sin\Omega t$ vanish at both ends, so the profile meets the premises of Problems 4 and 5. For $s\ne1$, the solution of (9) that starts from rest is

$$u(t)=-\frac{d}{2\pi(s^2-1)}\left[\sin\Omega t-\frac{\sin\omega t}{s}\right]. \tag{15}$$

The integral in (14) follows from

$$\int_0^T\sin\Omega t\;e^{-i\omega t}\,dt=\frac{\Omega\,(1-e^{-i\omega T})}{\Omega^2-\omega^2},$$

which gives $A=(d/T)(1-e^{-2\pi is})/(1-s^2)$. With $|1-e^{-2\pi is}|^2=4\sin^2\pi s$ and $T=2\pi s/\omega$,

$$\bar n=\left(\frac{d}{2\sigma}\right)^2\left[\frac{\sin\pi s}{\pi s\,(1-s^2)}\right]^2 . \tag{16}$$

For $s\to0$ the bracket tends to 1, and $\bar n$ takes the value that (13) assigns to a packet at rest a distance $d$ from the trap centre. For $s\to1$ the bracket tends to $1/2$, so a transport lasting one period does excite the particle. The excitation vanishes for $s=2,3,4,\dots$

For $s>1$, the inequality $\sin^2\pi s\le1$ gives the bound

$$\bar n\le\left[\frac{d}{2\pi\sigma\,s\,(s^2-1)}\right]^2 . \tag{17}$$

It is attained at half-integer $s$, decreases monotonically, and falls as $s^{-6}$ for large $s$.

## Problem 7. Shuttling a Ca⁺ ion

Model a Ca⁺ ion as a point particle of mass 40 amu whose motion along the trap axis is decoupled from its transverse motion and its internal state. Assume a harmonic axial potential with a constant frequency $\omega/2\pi$ of 1 MHz. The ion starts in the ground state and is carried over a distance $d$ of 200 µm with the profile of Problem 6.

(a) Find $\bar n$ and $P_0$ for durations of 8.5, 10.5, 15.5 and 20.5 µs. From what duration on does (17) guarantee that $\bar n$ does not exceed 0.1?

(b) Describe a transport of duration $T_0$ equal to 10 µs, and find the timing error that the same limit on $\bar n$ allows.

(c) Let the axis point along a uniform gravitational field of assumed strength 9.8 m/s², with $m_g=m$. How does the field affect the transport? Find the axial density a time 1 ms after the trap is switched off at the end of transport (b).

**Solution.** All values refer to this model.

(a) By (11), the width $\sigma$ of the ground state is 11.2 nm, and the prefactor $(d/2\sigma)^2$ in (16) is 7.91 × 10⁷. Equations (16) and (13) give the following values.

| $T$ (µs) | $\bar n$ | $P_0$ |
|---|---|---|
| 8.5 | 21.9 | 3.2 × 10⁻¹⁰ |
| 10.5 | 6.09 | 0.0023 |
| 15.5 | 0.583 | 0.558 |
| 20.5 | 0.109 | 0.897 |

Each of these durations has half-integer $s$ and so attains the bound (17). Setting the bound equal to 0.1 gives a cubic equation for $s$, whose root above 1 is 20.8. Since the bound decreases monotonically, every transport longer than the corresponding duration, 20.8 µs, meets the limit.

(b) Here $s=10$, so $\bar n=0$ and $P_0=1$. The trap reaches a speed $2d/T_0$ of 40 m/s and an acceleration $2\pi d/T_0^2$ of 1.26 × 10⁷ m/s². The acceleration peaks at $t=T_0/4$, where $\sin\Omega t=1$ and $\sin\omega t=\sin5\pi=0$. According to (15), the ion then lags behind the trap centre by $d/[2\pi(s^2-1)]$, which is 322 nm, or 28.6 times the width of the packet. By (10) the packet is displaced without being deformed, and at $T_0$ both $u$ and $\dot u$ return to zero.

Solving (16) for the two durations next to $T_0$ at which $\bar n$ equals 0.1 shows that the transport may be shorter by up to 34.9 ns or longer by up to 35.6 ns.

(c) With $x$ increasing along the field, completing the square gives

$$\tfrac12m\omega^2(x-X)^2-mgx=\tfrac12m\omega^2\left(x-X-\frac{g}{\omega^2}\right)^2-mgX-\frac{mg^2}{2\omega^2}.$$

The last two terms do not depend on position and contribute an overall phase. The field thus shifts the trap centre by the constant $g/\omega^2$, which is 0.248 pm, and leaves $\ddot X$ unchanged. For an ion that starts in the ground state of the shifted trap, the results of (a) and (b) hold unchanged.

After transport (b) the ion is again in the Gaussian state (11), at rest. Once the trap is off, Problem 3 applies with $\mathbf v_0=0$ and with $t$ counted from the release. Since $\hbar/(2m\sigma^2)=\omega$, equation (8) becomes $w=\sigma\sqrt{1+\omega^2t^2}$. After 1 ms the axial density is, by (7), a Gaussian whose centre has fallen by $gt^2/2$, or 4.90 µm, and whose standard deviation is 70.6 µm. The distance fallen is independent of the ion's mass, and the width is that of a free packet with the same $\sigma$ and the same $\hbar/m$.